# Laporte's Rule Restricts Parity, Not the Change in L: verification in Python

```python
"""
Result under test: an electric-dipole line must change parity, where the parity
of a configuration is (-1)^(sum of one-electron l), not (-1)^L. Delta L = 0 is
allowed for L > 0. For p^2 <-> p s the line strength is (2/3) g R^2.
Symbols: L, S = total orbital and spin quantum numbers; g = number of states in
the p^2 term; R = radial integral in a0; D = sum of electron positions.
Shells: p and q are two different p shells, s is an s shell, d is a d shell.
Determinants, angular quadrature and diagonalization supply the direct side.
"""
from itertools import combinations
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.special import lpmv
from pyscf import gto

SHELL_L = {"p": 1, "q": 1, "s": 0, "d": 2}
SHELL_NUMBER = {name: k for k, name in enumerate(SHELL_L)}
ORBITALS = [(name, l, m, spin) for name, l in SHELL_L.items()
            for m in range(-l, l + 1) for spin in (0.5, -0.5)]
N_ORB = len(ORBITALS)


def harmonic(l, m, vectors):
    """Complex spherical harmonic in the direction of each vector."""
    radius = np.linalg.norm(vectors, axis=-1)
    cosine = vectors[..., 2] / radius
    phi = np.arctan2(vectors[..., 1], vectors[..., 0])
    k = abs(m)
    norm = np.sqrt((2*l + 1) / (4*np.pi) * factorial(l - k) / factorial(l + k))
    value = norm * lpmv(k, l, cosine) * np.exp(1j * k * phi)
    return value if m >= 0 else (-1)**k * value.conj()


# Angular quadrature grid, exact for the low-order products used here.
nodes, node_weights = np.polynomial.legendre.leggauss(12)
angles = 2*np.pi * np.arange(16) / 16
cos_grid, phi_grid = np.meshgrid(nodes, angles, indexing="ij")
sin_grid = np.sqrt(1 - cos_grid**2)
directions = np.stack([sin_grid*np.cos(phi_grid), sin_grid*np.sin(phi_grid),
                       cos_grid], axis=-1).reshape(-1, 3)
weights = np.repeat(node_weights * 2*np.pi / 16, 16)

# One-electron operators. All radial integrals are one, even for equal l,
# so every vanishing dipole element between orbitals of equal spin comes
# from the angular integral.
orbital_values = np.array([harmonic(l, m, directions)
                           for _, l, m, _ in ORBITALS])
spins = np.array([orb[3] for orb in ORBITALS])
same_spin = spins[:, None] == spins[None, :]
dipole = [same_spin * ((orbital_values.conj() * weights * directions[:, k])
                       @ orbital_values.T) for k in range(3)]
l_z = np.diag([float(orb[2]) for orb in ORBITALS])
s_z = np.diag(spins)
l_plus = np.zeros((N_ORB, N_ORB))
s_plus = np.zeros((N_ORB, N_ORB))
for j, (name, l, m, spin) in enumerate(ORBITALS):
    if m < l:
        l_plus[ORBITALS.index((name, l, m + 1, spin)), j] = np.sqrt(
            l*(l + 1) - m*(m + 1))
    if spin < 0:
        s_plus[ORBITALS.index((name, l, m, 0.5)), j] = 1.0


def determinants(configuration):
    """All determinants of a configuration written as a string of shells."""
    wanted = sorted(configuration)
    return [det for det in combinations(range(N_ORB), len(wanted))
            if sorted(ORBITALS[i][0] for i in det) == wanted]


def many_body(operator, bra, ket):
    """Matrix of a sum of one-electron operators between determinants."""
    place = {det: k for k, det in enumerate(bra)}
    matrix = np.zeros((len(bra), len(ket)), complex)
    for column, det in enumerate(ket):
        for position, j in enumerate(det):
            for i in np.flatnonzero(abs(operator[:, j]) > 1e-13):
                new = list(det)
                new[position] = int(i)
                key = tuple(sorted(new))
                if len(set(new)) < len(new) or key not in place:
                    continue
                sign = (-1)**sum(a > b for a, b in combinations(new, 2))
                matrix[place[key], column] += sign * operator[i, j]
    return matrix


def squared_momentum(z_operator, plus_operator, dets):
    z = many_body(z_operator, dets, dets)
    plus = many_body(plus_operator, dets, dets)
    return plus.conj().T @ plus + z @ z + z


def find_terms(dets):
    """Map (L, 2S+1) to an orthonormal basis of that term space."""
    l2 = squared_momentum(l_z, l_plus, dets)
    s2 = squared_momentum(s_z, s_plus, dets)
    _, vectors = np.linalg.eigh(l2 + 0.1*s2)
    groups = {}
    for vector in vectors.T:
        l_value = np.vdot(vector, l2 @ vector).real
        s_value = np.vdot(vector, s2 @ vector).real
        assert np.linalg.norm(l2 @ vector - l_value*vector) < 1e-9
        assert np.linalg.norm(s2 @ vector - s_value*vector) < 1e-9
        key = (int(round((np.sqrt(max(0, 1 + 4*l_value)) - 1)/2)),
               int(round(np.sqrt(max(0, 1 + 4*s_value)))))
        groups.setdefault(key, []).append(vector)
    return {key: np.array(group).T for key, group in groups.items()}


configurations = ["pp", "ps", "pq", "ppq", "pqs", "sp", "sq", "sd"]
dets = {c: determinants(c) for c in configurations}
terms = {c: find_terms(dets[c]) for c in configurations}


def strengths(start, end):
    """Line strength for every pair of terms, in units of R^2."""
    matrices = [many_body(d, dets[end], dets[start]) for d in dipole]
    return {(a, b): sum(np.linalg.norm(vb.conj().T @ mat @ va)**2
                        for mat in matrices)
            for a, va in terms[start].items() for b, vb in terms[end].items()}


def term_label(key):
    return f"{key[1]}{'SPDFG'[key[0]]}"


# Parity measured by inverting the electron positions in the wave function.
rng = np.random.default_rng(4)


def wave_function(vector, det_list, positions, spinors):
    table = np.array([harmonic(l, m, positions)
                      * np.exp(-(SHELL_NUMBER[name] + 1) * 0.5
                               * np.linalg.norm(positions, axis=1))
                      * spinors[:, 0 if spin > 0 else 1]
                      for name, l, m, spin in ORBITALS])
    return sum(c * np.linalg.det(table[list(det)])
               for c, det in zip(vector, det_list))


measured_parity = {}
for config in configurations:
    l_sum = sum(SHELL_L[name] for name in config)
    for key, basis in terms[config].items():
        positions = rng.normal(size=(len(config), 3))
        spinors = rng.normal(size=(len(config), 2))
        before = wave_function(basis[:, 0], dets[config], positions, spinors)
        after = wave_function(basis[:, 0], dets[config], -positions, spinors)
        assert abs(before) > 1e-10
        ratio = after / before
        assert abs(ratio - (-1)**l_sum) < 1e-6
        measured_parity[config, key] = int(round(ratio.real))
assert set(terms["pp"]) == {(0, 1), (1, 3), (2, 1)}
assert set(terms["ps"]) == {(1, 1), (1, 3)}

# Line strengths p^2 <-> p s against the electron-counting result.
pp_to_ps = strengths("pp", "ps")
for (lower, upper), value in pp_to_ps.items():
    degeneracy = (2*lower[0] + 1) * lower[1]
    expected = 2*degeneracy/3 if lower[1] == upper[1] else 0.0
    assert abs(value - expected) < 1e-10

# Explicit determinant pair with Delta L = 0.
p_plus = ORBITALS.index(("p", 1, 1, 0.5))
p_zero = ORBITALS.index(("p", 1, 0, 0.5))
s_up = ORBITALS.index(("s", 0, 0, 0.5))
lower_place = dets["pp"].index(tuple(sorted((p_plus, p_zero))))
upper_place = dets["ps"].index(tuple(sorted((p_plus, s_up))))
assert abs(np.linalg.norm(terms["pp"][1, 3][lower_place]) - 1) < 1e-10
assert abs(np.linalg.norm(terms["ps"][1, 3][upper_place]) - 1) < 1e-10
amplitude = abs(many_body(dipole[2], dets["ps"], dets["pp"])
                [upper_place, lower_place])
assert abs(amplitude - 1/np.sqrt(3)) < 1e-12

# Delta L = -1 does not help when the parity is unchanged.
pp_to_pq = strengths("pp", "pq")
assert ((2, 1), (1, 1)) in pp_to_pq
assert max(pp_to_pq.values()) < 1e-20

# With an s spectator, L equals l and Delta L = 0 is absent.
assert max(strengths("sp", "sq").values()) < 1e-20
spectator = strengths("sp", "sd")
assert spectator[(1, 1), (2, 1)] > 0.1
assert all(key[0] == 1 for key in terms["sp"])
assert all(key[0] == 2 for key in terms["sd"])

# Three electrons test the vector rule with a parity change present.
three = strengths("ppq", "pqs")
for (a, b), value in three.items():
    if a[1] != b[1] or abs(a[0]-b[0]) > 1 or a[0] == b[0] == 0:
        assert value < 1e-18
assert ((0, 2), (0, 2)) in three and ((3, 2), (1, 2)) in three
assert three[(0, 2), (1, 2)] > 0.1
assert three[(1, 2), (1, 2)] > 0.1

# Spin-orbit coupling conserves J but not L.
spin_orbit = l_z @ s_z + 0.5*(l_plus @ s_plus.T + l_plus.T @ s_plus)
so_matrix = many_body(spin_orbit, dets["ps"], dets["ps"])
j2 = squared_momentum(l_z + s_z, l_plus + s_plus, dets["ps"])
assert np.linalg.norm(so_matrix @ j2 - j2 @ so_matrix) < 1e-10
# A p^2 space has several L values, so loss of L is visible there.
so_pp = many_body(spin_orbit, dets["pp"], dets["pp"])
l2_pp = squared_momentum(l_z, l_plus, dets["pp"])
j2_pp = squared_momentum(l_z + s_z, l_plus + s_plus, dets["pp"])
assert np.linalg.norm(so_pp @ j2_pp - j2_pp @ so_pp) < 1e-10
assert np.linalg.norm(so_pp @ l2_pp - l2_pp @ so_pp) > 0.1

# Emission rate: integrate transverse emission for each upper state.
radial_a0, photon_ev = 2.0, 6.0
omega = photon_ev * const.e / const.hbar
bohr = const.physical_constants["Bohr radius"][0]
dipole_unit = const.e * bohr * radial_a0
triplet_strength = pp_to_ps[(1, 3), (1, 3)]
upper_degeneracy = terms["ps"][1, 3].shape[1]
rate = (omega**3 * dipole_unit**2 * triplet_strength
        / (3*np.pi*const.epsilon_0*const.hbar*const.c**3*upper_degeneracy))
down = np.array([terms["pp"][1, 3].conj().T
                 @ many_body(d, dets["pp"], dets["ps"])
                 @ terms["ps"][1, 3] for d in dipole])
for column in range(upper_degeneracy):
    vector = down[:, :, column]
    along = directions @ vector
    transverse = np.sum(abs(vector)**2) - np.sum(abs(along)**2, axis=1)
    direct_rate = (omega**3 * dipole_unit**2 * np.sum(weights*transverse)
                   / (8*np.pi**2*const.epsilon_0*const.hbar*const.c**3))
    assert abs(direct_rate/rate - 1) < 1e-10

# Coulomb mixing in a two-electron model with one Gaussian s, p and d shell.
# The atom label only places the basis; no nuclear attraction is used.
exponent = 1.0
orbital_energy = np.array([-2.0, -1.0, -0.5])
molecule = gto.M(atom="H 0 0 0", spin=1, verbose=0,
                 basis={"H": [[l, [exponent, 1.0]] for l in range(3)]})
l_values = np.array([0] + [1]*3 + [2]*5)
size = len(l_values)
assert np.allclose(molecule.intor("int1e_ovlp"), np.eye(size), atol=1e-10)
repulsion = molecule.intor("int2e").reshape((size,)*4)
repulsion = repulsion.transpose(0, 2, 1, 3).reshape(size**2, size**2)
first_l, second_l = np.repeat(l_values, size), np.tile(l_values, size)
odd = (first_l + second_l) % 2 == 1
assert np.max(abs(repulsion[np.ix_(odd, ~odd)])) < 1e-12
pp_mask = (first_l == 1) & (second_l == 1)
pd_mask = ((first_l == 1) & (second_l == 2)) | ((first_l == 2) & (second_l == 1))
assert np.max(abs(repulsion[0, pp_mask])) > 0.01
hamiltonian = repulsion + np.diag(orbital_energy[first_l]
                                  + orbital_energy[second_l])
_, states = np.linalg.eigh(hamiltonian)
ground = states[:, 0]
ss_weight = ground[0]**2
pp_weight = np.sum(ground[pp_mask]**2)
assert ss_weight > 0.5
pure = np.zeros(size**2)
pure[0] = 1.0
pure_pd = mixed_pd = mixed_even = 0.0
for component in molecule.intor("int1e_r"):
    total = np.kron(component, np.eye(size)) + np.kron(np.eye(size), component)
    pure_pd += np.sum((total @ pure)[pd_mask]**2)
    mixed_pd += np.sum((total @ ground)[pd_mask]**2)
    mixed_even += np.sum((total @ ground)[~odd]**2)
assert pure_pd < 1e-20 and mixed_even < 1e-20
assert mixed_pd > 1e-4

print("PARITY FROM INVERSION OF THE WAVE FUNCTION")
for config, name in (("pp", "p^2"), ("ps", "p s")):
    for key in sorted(terms[config]):
        print(f"{name} {term_label(key)}: L = {key[0]}, "
              f"parity = {measured_parity[config, key]:+d}")
print("LINE STRENGTHS p^2 <-> p s, unit R^2")
for (lower, upper), value in sorted(pp_to_ps.items()):
    if lower[1] == upper[1]:
        print(f"{term_label(lower)} <-> {term_label(upper)}: {value:.6f}")
print(f"Explicit 3P-3P z amplitude: {amplitude:.6f} R")
print(f"p^2 1D -> p p' 1P strength: {abs(pp_to_pq[(2, 1), (1, 1)]):.1e} R^2")
print("THREE-ELECTRON STRENGTHS p^2 p' -> p p' s, unit R^2")
for a, b in (((0, 2), (0, 2)), ((0, 2), (1, 2)),
             ((1, 2), (1, 2)), ((3, 2), (1, 2))):
    shown = three[a, b] if three[a, b] > 1e-18 else 0.0
    print(f"{term_label(a)} -> {term_label(b)}: {shown:.6f}")
print("WORKED EMISSION: p s 3P -> p^2 3P")
print(f"Radial integral R: {radial_a0:.1f} a0")
print(f"Photon energy: {photon_ev:.1f} eV")
print(f"Wavelength: {2*np.pi*const.c/omega*1e9:.2f} nm")
print(f"Angular frequency: {omega:.5e} s^-1")
print(f"Upper degeneracy: {upper_degeneracy} states")
print(f"Line strength: {triplet_strength*radial_a0**2:.4f} a0^2")
print(f"Strength per upper state: "
      f"{triplet_strength*radial_a0**2/upper_degeneracy:.5f} a0^2")
print(f"Emission rate A: {rate:.4e} s^-1")
print(f"Single-channel lifetime: {1e9/rate:.4f} ns")
print("CONFIGURATION MIXING MODEL")
print(f"Gaussian exponent, all shells: {exponent:.1f} a0^-2")
print("Orbital energies s, p, d: "
      + ", ".join(f"{e:.1f}" for e in orbital_energy) + " hartree")
print(f"s^2 weight: {100*ss_weight:.3f} percent")
print(f"p^2 weight: {100*pp_weight:.3f} percent")
print(f"Pure s^2 to pd strength: {pure_pd:.6f} a0^2")
print(f"Mixed state to pd strength: {mixed_pd:.6f} a0^2")
print(f"Mixed state to all even states: {mixed_even:.6f} a0^2")
print("ALL CHECKS PASSED")
```

It prints:

```
PARITY FROM INVERSION OF THE WAVE FUNCTION
p^2 1S: L = 0, parity = +1
p^2 3P: L = 1, parity = +1
p^2 1D: L = 2, parity = +1
p s 1P: L = 1, parity = -1
p s 3P: L = 1, parity = -1
LINE STRENGTHS p^2 <-> p s, unit R^2
1S <-> 1P: 0.666667
3P <-> 3P: 6.000000
1D <-> 1P: 3.333333
Explicit 3P-3P z amplitude: 0.577350 R
p^2 1D -> p p' 1P strength: 0.0e+00 R^2
THREE-ELECTRON STRENGTHS p^2 p' -> p p' s, unit R^2
2S -> 2S: 0.000000
2S -> 2P: 1.333333
2P -> 2P: 4.000000
2F -> 2P: 0.000000
WORKED EMISSION: p s 3P -> p^2 3P
Radial integral R: 2.0 a0
Photon energy: 6.0 eV
Wavelength: 206.64 nm
Angular frequency: 9.11560e+15 s^-1
Upper degeneracy: 9 states
Line strength: 24.0000 a0^2
Strength per upper state: 2.66667 a0^2
Emission rate A: 6.1234e+08 s^-1
Single-channel lifetime: 1.6331 ns
CONFIGURATION MIXING MODEL
Gaussian exponent, all shells: 1.0 a0^-2
Orbital energies s, p, d: -2.0, -1.0, -0.5 hartree
s^2 weight: 97.403 percent
p^2 weight: 2.545 percent
Pure s^2 to pd strength: 0.000000 a0^2
Mixed state to pd strength: 0.052275 a0^2
Mixed state to all even states: 0.000000 a0^2
ALL CHECKS PASSED
```
